\section*{Neutral donor–acceptor pairs: net doping, carriers and mobility}

\section*{The argument under comment}

The argument concerns $n$-type silicon with $N_D=1.0\times10^{17}\,\mathrm{cm^{-3}}$ lithium donors and $N_A=8\times10^{16}\,\mathrm{cm^{-3}}$ boron acceptors. Interstitial lithium moves at room temperature and can settle beside boron. The argument runs: ``Each pair is neutral. Pairing therefore removes the acceptors that were capturing electrons, and the electron density rises from $2\times10^{16}$ towards $1\times10^{17}\,\mathrm{cm^{-3}}$.''

The first sentence is sound, but the second does not follow from it. A pair is neutral because its acceptor still holds the captured electron, whose charge balances the donor ion. Nothing is returned to the conduction band.

Let $P$ be the pair density, and $D=N_D-P$ and $A=N_A-P$ the densities of unpaired dopants. In a closed crystal
\begin{equation}
D-A=(N_D-P)-(N_A-P)=N_D-N_A\equiv M .
\end{equation}
The argument subtracts $P$ from the acceptors but not from the donors. Neutrality reads $n-p=D^+-A^-$. With holes negligible and all unpaired dopants ionized, $n=D-A=M$ before and after pairing.

One might now conclude that pairing changes nothing but the scattering. That needs three conditions: the pair binds no carrier, the unpaired donors are fully ionized, and the crystal is closed. I take them in turn.

\section*{Does the pair stay empty?}

Treat the pair as point charges $\pm e$ a distance $a$ apart in a medium of permittivity $\varepsilon$, and the electron as a particle of isotropic mass $m$. Measure lengths in $a_B=4\pi\varepsilon\hbar^2/(me^2)$, energies in $e^2/(4\pi\varepsilon a_B)$, and put $s=a/a_B$. In spheroidal coordinates the distances to donor and acceptor are $r_{D,A}=\tfrac{s}{2}(\xi\pm\eta)$, so
\begin{equation}
-\frac1{r_D}+\frac1{r_A}=\frac{4\eta}{s(\xi^2-\eta^2)} .
\end{equation}
The volume element is $\tfrac{s^3}{8}(\xi^2-\eta^2)\,d\xi\,d\eta\,d\phi$, and its last factor cancels the denominators. For real $\psi$ the energy is
\begin{equation}
\begin{aligned}
\langle H\rangle=\frac s4\int\Big[&(\xi^2-1)\psi_\xi^2+\frac{\psi_\phi^2}{\xi^2-1}\\
&+(1-\eta^2)\psi_\eta^2+\frac{\psi_\phi^2}{1-\eta^2}+2s\eta\psi^2\Big]d\xi\,d\eta\,d\phi .
\end{aligned}
\end{equation}
With $\eta=\cos\theta$, the second line is at least $\lambda(s)\int\psi^2$, where $\lambda$ is the lowest eigenvalue of $L^2+2s\cos\theta$ ($L^2$ in units of $\hbar^2$). For the first line put $t=\xi-1$. Then $\xi^2-1\ge t^2$, and
\begin{equation}
0\le\int_0^\infty\!\Big(t\psi_t+\frac\psi2\Big)^2dt
=\int_0^\infty t^2\psi_t^2\,dt-\frac14\int_0^\infty\psi^2dt ,
\end{equation}
because $\int t\psi\psi_t\,dt=-\frac12\int\psi^2dt$ by parts. Hence $\langle H\rangle\ge\frac s4(\lambda+\frac14)\int\psi^2$, and no bound state exists while $\lambda>-\frac14$. Diagonalization puts the limit at $s=0.639$.

Silicon's valleys are anisotropic. Giving every direction the heaviest mass, $0.92\,m_0$, can only lower the kinetic energy, so it gives a safe criterion: no binding for $a<0.43$ nm. The nearest tetrahedral interstitial site has $a=0.235$ nm, and sites beyond 0.43 nm carry only 0.03\% of the point-charge pairing weight computed below for 300 K. Against the weaker pairing constant quoted below, the same sites would carry about half the weight, and the bound does not cover them; with the anisotropic masses the long-range dipole field reaches its binding threshold at a separation of 1.2 nm for a pair along the valley axis and 1.4 nm across it, and a variational calculation at 2.4 nm gives 0.8 meV along the axis and 0.2 meV across it, far below $k_BT$. Within this model the pair is empty; short-range chemical forces lie outside the proof.

\section*{How many pairs form?}

A bound donor has statistical weight $\sum_i e^{R_c/r_i}$ over the sites near an acceptor. A free donor, taken here as ionized, has weight $V/v$, for sites of volume $v$ in a crystal of volume $V$. Here $R_c=e^2/(4\pi\varepsilon k_BT)=4.76$ nm at 300 K, and sites within $R_c/2$ count as paired. For $j$ pairs among $\mathcal N_D$ donors and $\mathcal N_A$ acceptors the total weight is
\begin{equation}
W_j\propto\binom{\mathcal N_D}{j}\binom{\mathcal N_A}{j}j!\Big(\frac KV\Big)^j,\qquad
K=v\sum_i e^{R_c/r_i}.
\end{equation}
The most probable $j$ satisfies
\begin{equation}
1=\frac{W_{j+1}}{W_j}=\frac{(\mathcal N_D-j)(\mathcal N_A-j)}{j+1}\frac KV ,
\end{equation}
which for large numbers is $P=KDA$.

At 300 K, $K=5.47\times10^{-14}\,\mathrm{cm^3}$. The quadratic for $P$ gives $P=7.99\times10^{16}$ and $A=7.3\times10^{13}\,\mathrm{cm^{-3}}$, so pairing is nearly complete. The point-charge binding behind this, 0.52 eV, is crude at atomic distance. If it is 0.1 eV too large, 96\% of the acceptors still pair. The result does not survive much weaker binding: a dissociation constant $1/K=10^{23}e^{-0.39\,\mathrm{eV}/k_BT}\,\mathrm{cm^{-3}}$, that is $K=3.6\times10^{-17}\,\mathrm{cm^3}$, pairs only 64\%. The gains derived below then fall to 1.07 for carriers and 1.26 for mobility at 300 K, and to 2.5 for carriers at 77 K. The weight $V/v$ also omits the screening energy of the free ions: a Debye--H\"uckel factor of about 0.8 on $K$ raises $A$ to about $9\times10^{13}\,\mathrm{cm^{-3}}$ and lowers the 64\% to about 60\% (57--61\% when the factor is recomputed for that state, depending on which charges screen). For a real sample $K$ should be taken from measurement.

\section*{Are the carriers unchanged?}

Let a donor have binding energy $E_b$ and $g$ nearly degenerate neutral states, and let $N_c$ be the effective density of band states. Without degeneracy of the electron gas,
\begin{equation}
D^+=\frac{D}{1+n/n_1},\qquad n_1=\frac{N_c}{g}e^{-E_b/k_BT}.
\end{equation}
All unpaired acceptors are charged, so $n+A=D^+$. With $D=M+A$ this becomes
\begin{align}
(n+A)(n_1+n)&=n_1(M+A),\nonumber\\
n(n+A)&=n_1(M-n), \label{eq:n}
\end{align}
after $n_1A$ cancels. Differentiate at fixed $M$ and $T$: $(2n+A+n_1)\,dn=-n\,dA$. Since $dA=-dP$,
\begin{equation}
\frac{d\ln n}{dP}=\frac1{n_1+A+2n}>0 .
\end{equation}
Pairing thus raises $n$ somewhat even though $M$ is fixed: fewer unpaired donors are left on which electrons can settle. The effect vanishes when $n_1$ greatly exceeds the dopant densities. With all densities in the example reduced a thousandfold, at the same paired share, $n$ rises by only 0.012\%.

For the stated doping I take $E_b=32$ meV and $g=12$ (six valleys, two spins), which give $n_1=6.63\times10^{17}\,\mathrm{cm^{-3}}$ at 300 K. The positive root of \eqref{eq:n} is
\begin{equation}
n=\frac{2n_1M}{(A+n_1)+\sqrt{(A+n_1)^2+4n_1M}} .
\end{equation}
Before pairing, $A+n_1=7.43\times10^{17}$ and the square root is $7.78\times10^{17}$, both in $\mathrm{cm^{-3}}$, so
\begin{equation}
n=\frac{2.65\times10^{34}}{1.521\times10^{18}}\,\mathrm{cm^{-3}}
=1.74\times10^{16}\,\mathrm{cm^{-3}} .
\end{equation}
After pairing $n=1.94\times10^{16}\,\mathrm{cm^{-3}}$. The gain is 11\%, not the fivefold rise of the argument. This counts only the ground states of the donor; including the $2p_0$, $2s$ and $2p_\pm$ states raises it to about 28\%, still far from fivefold.

Now cool the crystal to 77 K with the 300 K pairs frozen in. Then $n_1=2.39\times10^{15}\,\mathrm{cm^{-3}}$. Before pairing $n\ll A$, and \eqref{eq:n} gives $n\approx n_1M/(A+n_1)\approx5.8\times10^{14}\,\mathrm{cm^{-3}}$. After pairing $A$ is negligible, and $n^2+n_1n\approx n_1M$ gives $5.8\times10^{15}\,\mathrm{cm^{-3}}$. In this model of isolated, identical donor levels the same net doping now carries ten times as many electrons.

\section*{How much does the scattering weaken?}

In the Born approximation an ion scatters through $|V(q)|=e^2/[\varepsilon(q^2+\kappa^2)]$, with $\kappa^2=ne^2/(\varepsilon k_BT)$. The sign of its charge drops out of $|V|^2$. For $N$ randomly placed ions per volume, the golden rule weighted by $1-\cos\theta$ gives
\begin{align}
\frac1\tau&=\frac{2\pi N}{\hbar}\int\!\frac{d^3k'}{(2\pi)^3}|V|^2(1-\cos\theta)\,\delta(E_k-E_{k'})\nonumber\\
&=\frac{Nmk}{2\pi\hbar^3}\int_{-1}^{1}|V|^2(1-\cos\theta)\,d\cos\theta\nonumber\\
&=\frac{Nm}{4\pi\hbar^3k^3}\int_0^{2k}q^3|V|^2dq . \label{eq:rate}
\end{align}
The second line uses $\int k'^2\delta(E_k-E_{k'})dk'=mk/\hbar^2$. The third uses $q^2=2k^2(1-\cos\theta)$, so that $1-\cos\theta=q^2/2k^2$ and $|d\cos\theta|=q\,dq/k^2$. With $y=q^2$ and $b=4k^2/\kappa^2$,
\begin{equation}
\int_0^{2k}\!\frac{q^3dq}{(q^2+\kappa^2)^2}
=\frac12\int_0^{4k^2}\!\frac{y\,dy}{(y+\kappa^2)^2}
=\frac{\Lambda}{2},\quad
\Lambda=\ln(1+b)-\frac{b}{1+b}.
\end{equation}
This is the Brooks--Herring rate. It was tested against phase shifts of the Schr\"odinger equation at $E=3k_BT$: with the coupling reduced to 5\%, the transport cross-section averaged over both signs of charge agrees with the Born value within 0.05\%.

A pair scatters with amplitude $V(q)(1-e^{i\mathbf q\cdot\mathbf a})$, up to a sign. Averaged over orientations,
\begin{equation}
\overline{|1-e^{i\mathbf q\cdot\mathbf a}|^2}
=2\Big[1-\frac{\sin qa}{qa}\Big]\approx\frac{q^2a^2}{3}\quad(qa\ll1).
\end{equation}
For large $a$ the factor tends to 2, the value for two independent ions. For small $a$ the integral in \eqref{eq:rate} acquires $q^5/(q^2+\kappa^2)^2\approx q$ when $k\gg\kappa$, and $\int_0^{2k}q\,dq=2k^2$. Two ions contribute $2\times\Lambda/2=\Lambda$, so
\begin{equation}
\frac{\text{pair rate}}{\text{rate of its two ions}}\approx\frac{2k^2a^2}{3\Lambda}.
\end{equation}

The mobility follows from $\mu=e\langle v^2\tau\rangle/(3k_BT)$ with Maxwell weights. With $x=E/k_BT$ and $v^2=2xk_BT/m$,
\begin{equation}
\mu=\frac em\,\frac{1}{\Gamma(5/2)}\int_0^\infty\tau(x)\,x^{3/2}e^{-x}dx .
\end{equation}
For ions $\tau\propto x^{3/2}$ apart from the logarithm, so the integrand peaks at $x=3$. There $k=0.725\,\mathrm{nm^{-1}}$ and $1/\kappa=31$ nm, hence $b\approx2020$ and $\Lambda\approx6.6$. The ratio is $2(0.725\times0.235)^2/(3\times6.6)\approx0.3\%$.

The number of ions is $D^++A=n+2A$. It falls from $1.77\times10^{17}$ to $1.96\times10^{16}\,\mathrm{cm^{-3}}$, a factor of nine. The mobility limited by ions and pairs rises by the same factor, from about 3900 to 35\,000 $\mathrm{cm^2/Vs}$. The total gains much less, because lattice scattering remains. I take its rate as proportional to $\sqrt x$, set its mobility to 1400 $\mathrm{cm^2/Vs}$, and add the rates at each energy:
\begin{equation}
\mu:\ 770\to1200\ \mathrm{cm^2/Vs},\qquad
\frac{\sigma_{\rm after}}{\sigma_{\rm before}}=1.114\times1.560=1.74 .
\end{equation}
Adding inverse mobilities would give 1030 instead of 770 before pairing. It overestimates because ions limit the slow electrons and the lattice the fast ones. In this model the larger part of the conductivity gain at 300 K is weaker scattering. The margin is not robust: with excited donor states the carrier gain is 1.28, while a Conwell--Weisskopf cutoff brings the mobility gain down to 1.35, or to 1.27 if the lattice rate is also taken independent of energy.

\section*{What if the crystal is open?}

Suppose a lithium bath stays in contact at 400 K. Equilibrium of lithium atoms with ions and electrons fixes $Dn=C$, taking the unpaired donors as ionized. From $P=KDA$ and $A+P=N_A$ one has $A=N_A/(1+KD)$, and $n+A=D$ becomes
\begin{equation}
n+\frac{N_A}{1+KC/n}=\frac Cn .
\end{equation}
Choose $C=N_DM$, so that without pairing $n=M$. At $n=M$, pairing makes the left side smaller than the right. The left side increases with $n$ and the right side decreases, so the root lies above $M$. With $K=3.79\times10^{-16}\,\mathrm{cm^3}$ it is $n=4.3\times10^{16}\,\mathrm{cm^{-3}}$: the net doping has doubled. The factor belongs to the point-charge $K$ and to this illustrative $C$, which corresponds to a solubility $\sqrt C=4.5\times10^{16}\,\mathrm{cm^{-3}}$ in an undoped crystal; a weaker bath with $C=10^{31}\,\mathrm{cm^{-6}}$ gives a rise from $1.3\times10^{14}$ to $7.3\times10^{14}\,\mathrm{cm^{-3}}$. With 0.1 eV less binding the first root is $3.1\times10^{16}\,\mathrm{cm^{-3}}$; with the weaker dissociation constant quoted above, $K=8.2\times10^{-19}\,\mathrm{cm^3}$ at 400 K, the rise is only 5--6\% for either bath. The pairing reaction itself conserves charge; it lowers $D$, and the bath supplies more donors, to a total of $1.23\times10^{17}\,\mathrm{cm^{-3}}$ for $C=N_DM$ and the point-charge $K$.

Suppose instead that the acceptors come from a bath and the donors are fixed. An acceptor atom becomes an ion by taking up an electron, so equilibrium with the bath fixes the ratio $A/n$, and $A=cn$ with constant $c$. Then $n(1+c)=N_D/(1+Kcn)<N_D$, and pairing lowers the net doping.

\section*{Bearing on real silicon}

The masses, permittivity, donor energy and lattice mobility are rough typical values for silicon; the 80\% compensation is chosen for illustration. Ordinary substitutional dopants hardly move at room temperature, so these results need a mobile partner such as lithium. The same mobility makes the unpaired reference state short-lived: with a typical lithium diffusivity of order $10^{-14}\,\mathrm{cm^2/s}$ at 300 K, diffusion-limited capture pairs half the acceptors within minutes, so the ``before'' values require a fast quench and cold storage. A mobile donor can also precipitate. After pairing the product $D^+n$ is $4\times10^{32}\,\mathrm{cm^{-6}}$, some forty times the weaker bath constant used above; if the solubility product is that small, precipitates act as an internal bath, and equilibrium with $C=10^{31}\,\mathrm{cm^{-6}}$ at 300 K leaves $n=3\times10^{15}\,\mathrm{cm^{-3}}$ for the point-charge $K$ and $3\times10^{14}\,\mathrm{cm^{-3}}$ for the weaker one. The closed-crystal results hold only while the excess lithium stays dissolved. The least secure assumption is an isolated donor level at $10^{17}\,\mathrm{cm^{-3}}$. A level 10 meV shallower reduces the carrier gain from 1.11 to 1.08 at 300 K and from 10 to 4.4 at 77 K. That test shifts the level equally before and after pairing. If instead the lowering grows with the density of ionized donors as $\alpha(D^+)^{1/3}$, pairing deepens the level again: for $\alpha=2$, 3 and $4.3\times10^{-8}$ eV\,cm (9--19 meV before pairing at 77 K) the gain is 3.8, 2.4 and 1.5 at 77 K and 1.08--1.05 at 300 K. At 77 K the Coulomb energy $e^2/(4\pi\varepsilon r)$ at the radius per donor, $r=13$ nm, is 9 meV, and before pairing the spread of the random potential over donor sites is larger, 17--19 meV for classical point charges in equilibrium; after pairing it falls to about 5 meV. The values before pairing exceed $k_BT=6.6$ meV and can move the gain either way, so the factor 10 belongs to the model of isolated levels and is not a prediction for a real sample. The mobility gain of 1.56 responds little to three changes. It becomes 1.52 when the Born rates are corrected by the full-strength phase shifts at $3k_BT$ (factors 0.95 for donors, 0.87 for acceptors), 1.53 with the heavier density-of-states mass in the scattering rates, and 1.52 with the pair binding reduced by 0.1 eV. These changes were made one at a time. Other choices move it more: 1.50 with phase-shift factors taken at each energy, 1.61 with separate Born relaxation times along and across each valley, 1.69 with intervalley phonons in the lattice rate, 1.45 with an energy-independent lattice rate, and 1.35 with a Conwell--Weisskopf cutoff at half the ion spacing, which is shorter than the screening length here. The model also overestimates measured mobilities: for uncompensated silicon at $10^{17}\,\mathrm{cm^{-3}}$ it gives about 1000 $\mathrm{cm^2/Vs}$, against 720--790 from empirical fits, and those fits suggest a gain of 1.7--1.9. For nearly complete pairing the mobility gain is therefore known only to lie roughly between 1.3 and 1.9. With the weaker pairing constant (64\% paired) the model gives 1.14--1.30 over these choices of cutoff and lattice rate.

\section*{Recommendation}

The claim of recovered electrons should be withdrawn. What can be kept is this: in a closed crystal whose dopants stay dissolved, pairing leaves the net doping unchanged, and where the donors are almost fully ionized its main benefit is higher mobility. That benefit shrinks with the doping: at the same paired share the model gives 16\% at a tenth of the densities used here and 0.7\% at a thousandth, where the equilibrium share itself falls to 70\%. Measurements on cooled samples, or on samples paired in contact with a dopant source, need the carrier density determined separately.

\section*{Table of computed values}
\begin{verbatim}
INPUTS (rough typical values for silicon)
Donors N_D: 1e+17 cm^-3
Acceptors N_A: 8e+16 cm^-3
Net doping M: 2e+16 cm^-3
Relative permittivity: 11.7
Longitudinal, transverse mass: 0.92 and 0.19 m0
Conductivity mass: 0.258 m0
Density-of-states mass, one valley: 0.321 m0
Lattice constant: 0.543 nm
Donor binding energy: 32 meV, states g = 12
Lattice mobility: 1400 cm2/Vs
PAIRING AT 300 K
Coulomb radius R_c: 4.76 nm
Pair separation a: 0.235 nm
Point-charge binding: 0.523 eV
Pairing constant K: 5.47e-14 cm3
Share of K from nearest sites: 90.9 %
Pairs P: 7.993e+16 cm^-3
Acceptors left unpaired: 7.28e+13 cm^-3
Critical dipole mu: 0.6393
Critical separation, heaviest mass: 0.43 nm
CARRIERS
n1 at 300 K: 6.63e+17 cm^-3
n at 300 K before pairing: 1.744e+16 cm^-3
n at 300 K after pairing: 1.943e+16 cm^-3
Carrier gain at 300 K: 1.114
Carrier gain, all densities / 1000: 1.00012
False n if only acceptors vanished: 9.99e+16 cm^-3
n1 at 77 K: 2.39e+15 cm^-3
n at 77 K before pairing: 5.77e+14 cm^-3
n at 77 K after pairing: 5.79e+15 cm^-3
Carrier gain at 77 K: 10
SCATTERING AT 300 K
Screening length before pairing: 31 nm
Wave number at energy 3kT: 0.725 nm^-1
Pair rate / rate of two ions at 3kT: 0.29 %
Ion-limited mobility before: 3857 cm2/Vs
Same, estimate at 3kT: 3923 cm2/Vs
Ion+pair-limited mobility after: 34526 cm2/Vs
Total mobility before: 770 cm2/Vs
Total mobility after: 1201 cm2/Vs
Total after, pairs not scattering: 1202 cm2/Vs
Mobility gain: 1.560
Conductivity gain: 1.738
NEGLECTED EFFECTS
Phase-shift/Born, weak coupling: 0.9996
Phase-shift/Born, donor ion: 0.946 ; acceptor ion 0.873
Mobility gain with these factors: 1.524
Mobility gain, heavier scattering mass: 1.534
Paired acceptors, binding -0.1 eV: 96.3 %, mobility gain 1.516
Carrier gain, donor 10 meV shallower, 300 K: 1.079 ; 77 K 4.41
Degeneracy correction n/(sqrt(8) Nc): 2.5e-04
OPEN CRYSTAL, LITHIUM BATH AT 400 K
K at 400 K: 3.79e-16 cm3
Net doping without, with pairing: 2e+16 and 4.26e+16 cm^-3
Total donors with pairing: 1.23e+17 cm^-3
\end{verbatim}
